**Temperature coefficient of the threshold voltage of an n+ polysilicon-gated nMOSFET**

The program tests $dV_T/dT=-(k/q)[\ln(N_c/N_A)+3/2]+2(m-1)\,d\phi_B/dT$, where $N_c$ is the conduction-band density of states, $N_A$ the acceptor density, $\phi_B=(kT/q)\ln(N_A/n_i)$ with $n_i$ the intrinsic density, and $m=1+C_d/C_{ox}$ the ratio set by depletion and oxide capacitances. It finds the bulk Fermi level from neutrality, integrates the full space charge by quadrature, and differentiates the resulting threshold voltage by finite differences. Over 27 combinations of doping, oxide thickness and temperature, it asserts agreement with the formulas within 1e-6 V for the voltage and 1e-4 mV/K for the slope. It also asserts that a finite-difference solution of Poisson's equation gives the same surface field within 0.1 %, and that the gap cancels from the sum of flat-band voltage and band bending. For $10^{17}\ \mathrm{cm^{-3}}$ doping and a 10 nm oxide at 300 K, the output shows a threshold of 0.334 V and a coefficient of −1.05 mV/K. Of the neglected effects and alternative threshold criteria that it sizes, the largest change is −0.18 mV/K, for a criterion of fixed inversion charge.

## Numerical check

```python
"""
Result under test: temperature coefficient of the threshold voltage of an
n+ polysilicon-gated silicon nMOSFET,
  dVT/dT = -(k/q)[ln(Nc/Na) + 3/2] + 2 (m - 1) dphiB/dT,
with phiB = (kT/q) ln(Na/ni), m = 1 + Cd/Cox, Cd = eps_si/Wd.
Nc, Nv: effective densities of states; Na: acceptor density; ni: intrinsic
density; Cox: oxide capacitance per area; Wd: depletion width at threshold.
Threshold: surface electron density equal to Na. Gate Fermi level at the
conduction-band edge. Lengths in cm, energies in eV, potentials in V.
Silicon band parameters are rough typical values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, trapezoid, quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import ai_zeros, expit

Q = const.e
KB = const.k / const.e                      # V/K
EPS0 = const.epsilon_0 / 100                # F/cm
EPS_SI, EPS_OX = 11.7 * EPS0, 3.9 * EPS0
NC300, NV300 = 2.9e19, 3.1e19               # cm^-3
GAP0, VARSHNI_A, VARSHNI_B = 1.17, 4.73e-4, 636.0
NA, TOX, T0 = 1e17, 10.0, 300.0             # cm^-3, nm, K


def gap(T):
    return GAP0 - VARSHNI_A * T**2 / (T + VARSHNI_B)


def gap_slope(T):
    return -VARSHNI_A * T * (T + 2 * VARSHNI_B) / (T + VARSHNI_B)**2


def band_densities(T):
    return NC300 * (T / 300)**1.5, NV300 * (T / 300)**1.5


def slope_in_T(function, T, step=0.5):
    return (function(T + step) - function(T - step)) / (2 * step)


# ---------- derived formulas ----------
def formula(T, na=NA, tox=TOX):
    nc, nv = band_densities(T)
    cox = EPS_OX / (tox * 1e-7)
    ni = np.sqrt(nc * nv) * np.exp(-gap(T) / (2 * KB * T))
    phi_b = KB * T * np.log(na / ni)
    width = np.sqrt(4 * EPS_SI * phi_b / (Q * na))
    m = 1 + EPS_SI / width / cox
    charge = np.sqrt(4 * EPS_SI * Q * na * phi_b)
    linear = -KB * T * np.log(nc / na)
    phi_slope = (-KB * (np.log(np.sqrt(nc * nv) / na) + 1.5)
                 + gap_slope(T) / 2)
    linear_slope = -KB * (np.log(nc / na) + 1.5)
    body_slope = 2 * (m - 1) * phi_slope
    return dict(ni=ni, phi_b=phi_b, width=width, m=m, cox=cox, charge=charge,
                linear=linear, vox=charge / cox, vt=linear + charge / cox,
                phi_slope=phi_slope, linear_slope=linear_slope,
                body_slope=body_slope, slope=linear_slope + body_slope)


# ---------- independent road: neutrality, quadrature of space charge ----------
def numerical(T, na=NA, tox=TOX, surface_n=None, gap_shift=0.0,
              acceptor_depth=None):
    """Gate voltage at which the surface electron density is surface_n."""
    kt = KB * T
    nc, nv = band_densities(T)
    eg = gap(T) + gap_shift
    surface_n = na if surface_n is None else surface_n

    def ionised(p):
        if acceptor_depth is None:
            return na + 0 * p
        return na / (1 + 4 * p / nv * np.exp(acceptor_depth / kt))

    def imbalance(fermi):                   # Fermi level above valence edge
        p = nv * np.exp(-fermi / kt)
        return p - nc * np.exp((fermi - eg) / kt) - ionised(p)

    fermi = brentq(imbalance, 0.0, eg / 2, xtol=1e-14)
    p0 = nv * np.exp(-fermi / kt)
    n0 = nc * np.exp((fermi - eg) / kt)
    psi_s = kt * np.log(surface_n / n0)
    psi = np.linspace(0, psi_s, 20001)
    n = n0 * np.exp(psi / kt)
    p = p0 * np.exp(-psi / kt)
    density = n + ionised(p) - p
    half_square = cumulative_trapezoid(density, psi, initial=0) * Q / EPS_SI
    field = np.sqrt(2 * half_square[1:])
    inversion = Q * trapezoid(n[1:] / field, psi[1:])
    flat_band = -(eg - fermi)
    vox = EPS_SI * field[-1] / (EPS_OX / (tox * 1e-7))
    return dict(vt=flat_band + psi_s + vox, psi_s=psi_s, field=field[-1],
                linear=flat_band + psi_s, inversion=inversion)


worst_v = worst_slope = 0.0
for na in (1e16, 1e17, 1e18):
    for tox in (2.0, 10.0, 20.0):
        for T in (250.0, 300.0, 400.0):
            ref = formula(T, na, tox)
            num_v = numerical(T, na, tox)["vt"]
            num_s = slope_in_T(lambda t: numerical(t, na, tox)["vt"], T)
            worst_v = max(worst_v, abs(num_v - ref["vt"]))
            worst_slope = max(worst_slope, abs(num_s - ref["slope"]))
assert worst_v < 1e-6 and worst_slope < 1e-7

r = formula(T0)
base = numerical(T0)
slope_numeric = slope_in_T(lambda t: numerical(t)["vt"], T0)
assert -1.15e-3 < slope_numeric < -0.9e-3
phi_numeric = slope_in_T(lambda t: numerical(t)["psi_s"] / 2, T0)
assert abs(phi_numeric - r["phi_slope"]) < 1e-8

# the gap drops out of flat-band voltage plus band bending, not out of VT
wide = numerical(T0, gap_shift=0.05)
assert abs(wide["linear"] - base["linear"]) < 1e-9
assert wide["vt"] - base["vt"] > 1e-3

# full gate-voltage slope against surface potential at threshold is 2m - 1
up, down = (numerical(T0, surface_n=NA * f) for f in (1.001, 0.999))
gate_slope = (up["vt"] - down["vt"]) / (up["psi_s"] - down["psi_s"])
assert abs(gate_slope - (2 * r["m"] - 1)) < 1e-4


# ---------- spatial solution of the nonlinear Poisson equation ----------
def spatial_surface_field(T, psi_s, h=1e-8, depth=2.5e-5):
    kt = KB * T
    x = np.arange(0, depth + h / 2, h)
    n0 = NA * np.exp(-psi_s / kt)
    p0 = NA + n0
    guess_width = np.sqrt(2 * EPS_SI * psi_s / (Q * NA))
    psi = psi_s * np.clip(1 - x / guess_width, 0, None)**2
    for _ in range(200):
        n, p = n0 * np.exp(psi / kt), p0 * np.exp(-psi / kt)
        curvature = Q / EPS_SI * (NA + n - p)
        residual = (psi[:-2] - 2 * psi[1:-1] + psi[2:]) / h**2 \
            - curvature[1:-1]
        bands = np.ones((3, len(x) - 2)) / h**2
        bands[1] = -2 / h**2 - Q / EPS_SI * (n + p)[1:-1] / kt
        step = solve_banded((1, 1), bands, -residual)
        psi[1:-1] += np.clip(step, -2 * kt, 2 * kt)
        if np.max(np.abs(step)) < 1e-10:
            break
    else:
        raise AssertionError("Poisson iteration did not converge")
    curvature0 = Q / EPS_SI * (NA + n0 * np.exp(psi_s / kt)
                               - p0 * np.exp(-psi_s / kt))
    return (psi[0] - psi[1]) / h + h / 2 * curvature0


field_formula = r["charge"] / EPS_SI
field_spatial = spatial_surface_field(T0, 2 * r["phi_b"])
assert abs(field_spatial / field_formula - 1) < 1e-3

# midgap form of the coefficient, and its distance from the full one
nc, nv = band_densities(T0)
midgap = (-(2 * r["m"] - 1) * KB * (np.log(np.sqrt(nc * nv) / NA) + 1.5)
          + (r["m"] - 1) * gap_slope(T0))
assert abs(slope_numeric - midgap + KB / 2 * np.log(nc / nv)) < 1e-7


# ---------- neglected effects, as changes of the coefficient ----------
def gate_voltage_at_charge(T, target):
    def miss(log_n):
        return np.log(numerical(T, surface_n=np.exp(log_n))["inversion"]
                      / target)
    log_n = brentq(miss, np.log(NA / 10), np.log(NA * 10), xtol=1e-11)
    return numerical(T, surface_n=np.exp(log_n))["vt"]


qi = base["inversion"]
d_charge = slope_in_T(lambda t: gate_voltage_at_charge(t, qi), T0) \
    - slope_numeric
d_current = slope_in_T(
    lambda t: gate_voltage_at_charge(t, qi * (t / T0)**1.5), T0) \
    - slope_numeric
d_ionisation = slope_in_T(
    lambda t: numerical(t, acceptor_depth=0.045)["vt"], T0) - slope_numeric

GATE_DOPING = 1e20


def gate_fermi(T):
    """Gate Fermi level above its conduction-band edge, in eV."""
    def half_integral(eta):
        return 4 / np.sqrt(np.pi) * quad(
            lambda y: y * y * expit(eta - y * y), 0, 8,
            epsabs=1e-12, epsrel=1e-11)[0]
    ratio = GATE_DOPING / band_densities(T)[0]
    return KB * T * brentq(lambda e: half_integral(e) - ratio, -5, 20,
                           xtol=1e-12)


d_gate = -slope_in_T(gate_fermi, T0)
poly_drop = r["charge"]**2 / (2 * EPS_SI * Q * GATE_DOPING)

AIRY = -ai_zeros(200)[0]
VALLEYS = ((2, 0.92, 0.19), (4, 0.19, np.sqrt(0.19 * 0.92)))


def quantum_ratio(T, field):
    """Sheet density in a triangular well over the classical one."""
    force, kt = const.e * field * 100, const.k * T
    quantum = classical = 0.0
    for count, mz, md in VALLEYS:
        mz, md = mz * const.m_e, md * const.m_e
        levels = AIRY * (const.hbar**2 * force**2 / (2 * mz))**(1 / 3)
        quantum += count * md * kt / (np.pi * const.hbar**2) \
            * np.sum(np.exp(-levels / kt))
        classical += count * 2 * (2 * np.pi * kt / const.h**2)**1.5 \
            * md * np.sqrt(mz) * kt / force
    return quantum / classical


def quantum_shift(T):
    s = formula(T)
    return -s["m"] * KB * T * np.log(quantum_ratio(T, s["charge"] / EPS_SI))


assert 0.9 < quantum_ratio(T0, field_formula / 30) < 1.0   # classical limit
d_quantum = slope_in_T(quantum_shift, T0)
EPS_DRIFT = 1e-4                            # relative change per K, rough
d_permittivity = r["vox"] * EPS_DRIFT / 2
neglected = (d_charge, d_current, d_ionisation, d_gate, d_quantum,
             d_permittivity)
assert max(abs(d) for d in neglected) < 0.25e-3

# ---------- printed numbers ----------
print(f"acceptor density                {NA:.1e} cm^-3")
print(f"oxide thickness                 {TOX:.1f} nm")
print(f"temperature                     {T0:.0f} K")
print(f"relative permittivity Si, SiO2  {EPS_SI/EPS0:.1f}, {EPS_OX/EPS0:.1f}")
print(f"Nc, Nv at 300 K                 {nc:.2e}, {nv:.2e} cm^-3")
print(f"gap law: E0, a, b  {GAP0} eV, {VARSHNI_A:.2e} eV/K, {VARSHNI_B:.0f} K")
print(f"gap                             {gap(T0):.4f} eV")
print(f"gap slope                       {gap_slope(T0)*1e3:.4f} meV/K")
print(f"k/q                             {KB*1e3:.5f} mV/K")
print(f"kT/q                            {KB*T0*1e3:.3f} mV")
print(f"intrinsic density               {r['ni']:.3e} cm^-3")
print(f"phi_B                           {r['phi_b']:.4f} V")
print(f"oxide capacitance               {r['cox']*1e6:.4f} uF/cm2")
print(f"depletion width                 {r['width']*1e7:.1f} nm")
print(f"depletion charge                {r['charge']*1e6:.4f} uC/cm2")
print(f"m                               {r['m']:.4f}")
print(f"ln(Nc/Na)                       {np.log(nc/NA):.4f}")
print(f"ln(sqrt(Nc Nv)/Na)              {np.log(np.sqrt(nc*nv)/NA):.4f}")
print(f"V_FB + 2 phi_B                  {r['linear']:.4f} V")
print(f"oxide drop                      {r['vox']:.4f} V")
print(f"threshold voltage               {r['vt']:.4f} V")
print(f"slope of phi_B                  {r['phi_slope']*1e3:.4f} mV/K")
print(f"slope of V_FB + 2 phi_B         {r['linear_slope']*1e3:.4f} mV/K")
print(f"slope of oxide drop             {r['body_slope']*1e3:.4f} mV/K")
print(f"dVT/dT, formula                 {r['slope']*1e3:.4f} mV/K")
print(f"dVT/dT, numerical               {slope_numeric*1e3:.4f} mV/K")
print(f"dVT/dT, midgap form             {midgap*1e3:.4f} mV/K")
print(f"full dVG/dpsi_s at threshold    {gate_slope:.4f}")
print(f"surface field, formula          {field_formula/1e6:.4f} MV/cm")
print(f"surface field, spatial solution {field_spatial/1e6:.4f} MV/cm")
print(f"worst VT difference, 27 cases   {worst_v*1e6:.1e} uV")
print(f"worst slope difference, 27 cases {worst_slope*1e3:.1e} mV/K")
for T in (250.0, 350.0, 400.0):
    print(f"dVT/dT at {T:.0f} K                 "
          f"{formula(T)['slope']*1e3:.4f} mV/K")
print(f"VT(400 K) - VT(300 K)           "
      f"{(formula(400.0)['vt']-r['vt'])*1e3:.1f} mV")
for tox in (2.0, 20.0):
    print(f"dVT/dT for {tox:.0f} nm oxide         "
          f"{formula(T0, tox=tox)['slope']*1e3:.4f} mV/K")
for na in (1e16, 1e18):
    print(f"dVT/dT for Na = {na:.0e} cm^-3   "
          f"{formula(T0, na=na)['slope']*1e3:.4f} mV/K")
print("changes of dVT/dT from neglected effects:")
print(f" fixed inversion charge         {d_charge*1e3:+.4f} mV/K")
print(f" fixed current, mobility T^-1.5 {d_current*1e3:+.4f} mV/K")
print(f" acceptor level 45 meV deep     {d_ionisation*1e3:+.4f} mV/K")
print(f" gate degeneracy, 1e20 cm^-3    {d_gate*1e3:+.4f} mV/K")
print(f" quantum confinement            {d_quantum*1e3:+.4f} mV/K")
print(f" permittivity drift 1e-4 per K  {d_permittivity*1e3:+.4f} mV/K")
print(f"gate Fermi level above band edge {gate_fermi(T0)*1e3:.1f} meV")
print(f"gate depletion drop             {poly_drop*1e3:.2f} mV")
print(f"quantum shift of VT itself      {quantum_shift(T0)*1e3:.1f} mV")
print(f"oxide field at threshold        "
      f"{r['charge']/EPS_OX/1e6:.3f} MV/cm")
print("done: every assertion held")
```

Running it gives:

```
acceptor density                1.0e+17 cm^-3
oxide thickness                 10.0 nm
temperature                     300 K
relative permittivity Si, SiO2  11.7, 3.9
Nc, Nv at 300 K                 2.90e+19, 3.10e+19 cm^-3
gap law: E0, a, b  1.17 eV, 4.73e-04 eV/K, 636 K
gap                             1.1245 eV
gap slope                       -0.2546 meV/K
k/q                             0.08617 mV/K
kT/q                            25.852 mV
intrinsic density               1.075e+10 cm^-3
phi_B                           0.4148 V
oxide capacitance               0.3453 uF/cm2
depletion width                 103.6 nm
depletion charge                0.1660 uC/cm2
m                               1.2896
ln(Nc/Na)                       5.6699
ln(sqrt(Nc Nv)/Na)              5.7032
V_FB + 2 phi_B                  -0.1466 V
oxide drop                      0.4806 V
threshold voltage               0.3340 V
slope of phi_B                  -0.7480 mV/K
slope of V_FB + 2 phi_B         -0.6179 mV/K
slope of oxide drop             -0.4333 mV/K
dVT/dT, formula                 -1.0512 mV/K
dVT/dT, numerical               -1.0512 mV/K
dVT/dT, midgap form             -1.0540 mV/K
full dVG/dpsi_s at threshold    1.5793
surface field, formula          0.1602 MV/cm
surface field, spatial solution 0.1602 MV/cm
worst VT difference, 27 cases   1.3e-08 uV
worst slope difference, 27 cases 2.8e-07 mV/K
dVT/dT at 250 K                 -0.9896 mV/K
dVT/dT at 350 K                 -1.1112 mV/K
dVT/dT at 400 K                 -1.1726 mV/K
VT(400 K) - VT(300 K)           -111.1 mV
dVT/dT for 2 nm oxide         -0.7045 mV/K
dVT/dT for 20 nm oxide         -1.4845 mV/K
dVT/dT for Na = 1e+16 cm^-3   -1.0036 mV/K
dVT/dT for Na = 1e+18 cm^-3   -1.3609 mV/K
changes of dVT/dT from neglected effects:
 fixed inversion charge         -0.1828 mV/K
 fixed current, mobility T^-1.5 +0.0264 mV/K
 acceptor level 45 meV deep     +0.0030 mV/K
 gate degeneracy, 1e20 cm^-3    +0.0666 mV/K
 quantum confinement            -0.0673 mV/K
 permittivity drift 1e-4 per K  +0.0240 mV/K
gate Fermi level above band edge 62.1 meV
gate depletion drop             0.83 mV
quantum shift of VT itself      37.7 mV
oxide field at threshold        0.481 MV/cm
done: every assertion held
```
